# Ion inertia in a planar plasma: two routes to one profile

**Lecturer:** Take a hydrogen plasma between two large parallel walls, at 0.3 Pa and with a gap $l$ of 10 cm. We want the steady density profile when the ions have inertia as well as friction. Put $x=0$ at the midplane and $L=l/2$. By symmetry we treat $x\ge 0$, where the ion drift velocity $u$ points to the wall and $u(0)=0$.

**Student:** Which ingredients are fixed?

**Lecturer:** One species of singly charged positive ion with mass $m$, and electrons at a uniform temperature $T_e$. The plasma is quasi-neutral, so both densities equal $n(x)$, with $n(0)=n_0$. Each electron ionises at a constant frequency $\nu_{iz}$. Each ion loses momentum to a gas at rest at a constant frequency $\nu_m$, independent of $u$. New ions start at rest on average, and ion pressure is neglected. Define

$$u_B=\sqrt{\frac{k_BT_e}{m}},\quad M=\frac{u}{u_B},\quad N=\frac{n}{n_0},\quad s=\frac{\nu_{iz}x}{u_B},\quad a=1+\frac{\nu_m}{\nu_{iz}} .$$

The claim is

$$N=(1+aM^2)^{-(1+a)/(2a)},\qquad 0\le M\le 1, \tag{1}$$

with a singularity at $M=1$.

**Student:** If the ions never collide, friction is gone. Then $a$ should be 0, not 1.

**Lecturer:** The first derivation answers that.

## First route: local force balance

**Lecturer:** Write a prime for $d/dx$. Ion number and ion momentum obey

$$(nu)'=\nu_{iz}n,\qquad (mnu^2)'=enE-m\nu_m nu .$$

The ionisation source is absent from the momentum equation because new ions bring no mean momentum. Expand its left side as $mu(nu)'+mnuu'$ and insert the first equation:

$$mnuu'=enE-m(\nu_m+\nu_{iz})nu .$$

So $\nu_{iz}$ appears as a drag. Ions born at rest have to be brought up to the drift velocity, and that takes momentum even when $\nu_m=0$. This is why the collisionless case is $a=1$.

**Student:** The field is still unknown.

**Lecturer:** The electrons supply it. In force balance at uniform temperature they follow the Boltzmann relation, so $eE=-k_BT_e\,n'/n$. In scaled variables the two equations become

$$\frac{dM}{ds}+M\frac{d\ln N}{ds}=1, \tag{2}$$

$$M\frac{dM}{ds}+\frac{d\ln N}{ds}=-aM. \tag{3}$$

Multiply (3) by $M$ and subtract it from (2). The density gradient drops out:

$$(1-M^2)\frac{dM}{ds}=1+aM^2. \tag{4}$$

**Student:** That gives velocity against position. You promised density against velocity.

**Lecturer:** Divide (3) by $dM/ds$, using (4):

$$\frac{d\ln N}{dM}=-M-\frac{aM(1-M^2)}{1+aM^2}=-\frac{(1+a)M}{1+aM^2}.$$

The terms in $M^3$ cancel in the numerator. Integrating from $M=0$, where $N=1$, gives

$$\ln N=-\frac{1+a}{2a}\ln(1+aM^2),$$

which is (1).

**Student:** And where in the gap does a given $M$ occur?

**Lecturer:** Separate (4) and split the fraction:

$$\frac{ds}{dM}=\frac{1-M^2}{1+aM^2}=-\frac1a+\frac{1+a}{a}\,\frac{1}{1+aM^2}.$$

With $s=0$ at $M=0$,

$$s=\frac{1+a}{a^{3/2}}\arctan(\sqrt a\,M)-\frac Ma. \tag{5}$$

**Student:** Nothing in (1) blows up at $M=1$. Where is the singularity?

**Lecturer:** In the dependence on position. Near $M=1$, (4) gives $ds/dM\approx 2(1-M)/(1+a)$. Write $s_1$ for the value of $s$ at $M=1$. Then

$$s_1-s\approx\frac{(1-M)^2}{1+a},\qquad 1-M\approx\sqrt{(1+a)(s_1-s)} .$$

The velocity stays finite, but its slope diverges as the inverse square root of the distance to the edge. Since $d\ln N/dM=-1$ at $M=1$, the density gradient diverges too, and so does the field.

**Student:** Could the flow cross $M=1$ and carry on?

**Lecturer:** For $M>1$, $ds/dM$ is negative. Following the curve past $M=1$ would take you back towards the midplane, so the quasi-neutral solution that starts at rest ends there.

**Student:** Then why not end it earlier, say at $M=1/2$? The equations would not object.

**Lecturer:** Correct, the edge needs a further premise. We attach a collisionless sheath with cold ions and Boltzmann electrons. The Bohm criterion then demands $M\ge1$ at its entrance. The plasma solution offers $M\le1$. Both hold only at $M=1$. We also neglect the sheath thickness, so this point lies at $x=L$. The edge-to-centre density ratio $h$ and the required ionisation frequency follow from (1) and (5):

$$h=(1+a)^{-(1+a)/(2a)}, \tag{6}$$

$$\frac{\nu_{iz}l}{2u_B}=s_1=\frac{1+a}{a^{3/2}}\arctan\sqrt a-\frac1a. \tag{7}$$

For $\nu_m=0$, put $a=1$. Then $N=1/(1+M^2)$, so $h=1/2$, and $\nu_{iz}l/(2u_B)=2\cdot\pi/4-1=\pi/2-1$.

## Second route: balances over a finite slab

**Student:** A slip in your field term would spoil everything after it. I want a derivation that never mentions the field.

**Lecturer:** Then treat ions and electrons together. Consider the slab between the midplane and $x$. Its net charge is neglected, so the electric forces on the two species cancel in the sum. Electron inertia and the electrons' friction with the gas are neglected.

Let $\Gamma=nu$ be the ion flux. No ions cross the midplane on average, so the flux leaving the slab is the ionisation inside it:

$$\Gamma(x)=\nu_{iz}\int_0^x n\,dx' .$$

The momentum flux is electron pressure plus ion momentum flux. At the midplane it is $n_0k_BT_e$. Going outward, it falls by the friction with the gas:

$$n(k_BT_e+mu^2)=n_0k_BT_e-m\nu_m\int_0^x\Gamma\,dx'. \tag{8}$$

**Student:** Where is the drag from new ions this time?

**Lecturer:** It needs no separate term. Ions born at rest change the total momentum by nothing, and the term $mnu^2$ counts the momentum they acquire later.

Equation (8) already says something before we solve it. At the edge $mu^2=k_BT_e$, so the left side is $2hn_0k_BT_e$. Friction cannot make the right side larger than $n_0k_BT_e$. Hence $h\le1/2$, with equality when $\nu_m=0$.

**Student:** So the collisionless one half is a pressure balance: half the pressure at the centre has become ion momentum flux at the edge.

**Lecturer:** Yes. Now the general case. Let $G=\Gamma/(n_0u_B)$, so that $M=G/N$. In differential form the balances are

$$dG=N\,ds,\qquad d\!\left(N+\frac{G^2}{N}\right)=-(a-1)G\,ds,$$

because $\nu_m/\nu_{iz}=a-1$. Eliminate position with $ds=dG/N$ and expand the differential:

$$\left(1-\frac{G^2}{N^2}\right)dN+\frac{2G}{N}dG=-(a-1)\frac GN\,dG .$$

Collect the terms in $dG$:

$$\left(1-\frac{G^2}{N^2}\right)dN=-(1+a)\frac GN\,dG .$$

**Student:** That is nonlinear. I see no gain.

**Lecturer:** Use the squared flux $W=G^2$, for which $G\,dG=dW/2$. Then

$$\frac{dW}{dN}-\frac{2}{(1+a)N}W=-\frac{2N}{1+a}, \tag{9}$$

and this is linear in $W$. Multiply by the integrating factor $N^{-2/(1+a)}$:

$$\frac{d}{dN}\left[N^{-2/(1+a)}W\right]=-\frac{2}{1+a}N^{(a-1)/(a+1)} .$$

Integrate from the midplane, where $N=1$ and $W=0$:

$$G^2=W=\frac{N^{2/(1+a)}-N^2}{a}. \tag{10}$$

Divide by $N^2$. Since $G/N=M$, we get $1+aM^2=N^{-2a/(1+a)}$. Solving for $N$ returns (1).

**Student:** And the singularity? Here I see a smooth curve of flux against density.

**Lecturer:** The curve has a maximum. By (9), $dW/dN=0$ where $W=N^2$, which is $M=1$. As the density falls from its central value, the flux rises up to that point and falls beyond it. But ionisation adds flux at every step outward, so the falling branch cannot continue the plasma towards the wall. Setting $W=N^2$ in (10) gives $N^{2a/(1+a)}=1/(1+a)$, which is (6).

**Student:** You still owe me the position, without borrowing (5).

**Lecturer:** Describe the curve by an angle $\theta$ with $N=(\cos\theta)^{(1+a)/a}$. Then (10) gives $G=N\tan\theta/\sqrt a$. Insert both in $ds=dG/N$:

$$\sqrt a\,\frac{ds}{d\theta}=\sec^2\theta-\frac{1+a}{a}\tan^2\theta=1-\frac{\tan^2\theta}{a} .$$

Integrating from $\theta=0$ gives

$$\sqrt a\,s=\left(1+\frac1a\right)\theta-\frac{\tan\theta}{a}. \tag{11}$$

At the edge $M=1$ means $\tan\theta=\sqrt a$, and (11) turns into (7). With $a=1$ the edge angle is $\pi/4$, and $s_1=\pi/2-1$ again.

## The diffusion limit

**Student:** With frequent collisions I expect a cosine. Equation (1) looks nothing like one.

**Lecturer:** The angle makes it visible. Hold $\theta<\pi/2$ fixed and let $a\to\infty$. The exponent $(1+a)/a$ tends to 1, so $N\to\cos\theta$. Equation (11) gives $\sqrt a\,s\to\theta$. The edge angle $\arctan\sqrt a$ tends to $\pi/2$, and (7) gives $\sqrt a\,s_1\to\pi/2$. Therefore $x/L=s/s_1\to2\theta/\pi$ and

$$\frac{n}{n_0}\to\cos\frac{\pi x}{l}.$$

**Student:** Is that the diffusion solution, or merely the same shape?

**Lecturer:** Compare the frequencies. Without inertia and ionisation drag, the force balance gives $\Gamma=-D_an'$ with $D_a=k_BT_e/(m\nu_m)=u_B^2/\nu_m$. Particle balance then reads $D_an''+\nu_{iz}n=0$. Its symmetric solution is $\cos(x\sqrt{\nu_{iz}/D_a})$. Our limiting phase is

$$\sqrt a\,s=\frac{x}{u_B}\sqrt{\nu_{iz}(\nu_{iz}+\nu_m)}=x\sqrt{\frac{\nu_{iz}}{D_a}}\sqrt{\frac{a}{a-1}},$$

and the last factor tends to 1. So the scale agrees as well as the shape.

**Student:** The diffusion solution puts zero density at the wall. Yours has a finite $h$.

**Lecturer:** From (6), $h\sqrt a\to1$. The edge density vanishes as $1/\sqrt a$, so the zero boundary value emerges in the limit.

## The hydrogen gap

**Student:** Which case is our plasma?

**Lecturer:** Pressure and gap do not decide that alone, so we build a model. Let all ions be H$_2^+$ with mass 2.016 amu. We assume a gas temperature of 300 K, an electron temperature $k_BT_e$ of 3 eV, and a rate coefficient $K_m$ of 10⁻⁹ cm³/s for momentum loss. The ideal gas law gives the gas density $n_g=p/(k_BT_g)$, here 7.24 × 10¹³ cm⁻³, and

- $\nu_m=n_gK_m$ is 7.24 × 10⁴ s⁻¹;
- $u_B$ is 12.0 km/s;
- $\nu_mL/u_B$ is 0.302.

**Student:** But $a$ contains $\nu_{iz}$, which you have not given.

**Lecturer:** The gap fixes it. Since $\nu_m=(a-1)\nu_{iz}$, (7) becomes

$$\frac{\nu_mL}{u_B}=(a-1)s_1(a)=\int_0^1\frac{(a-1)(1-M^2)}{1+aM^2}\,dM .$$

**Student:** Might that have several roots?

**Lecturer:** No. The derivative of $(a-1)/(1+aM^2)$ with respect to $a$ is $(1+M^2)/(1+aM^2)^2$, which is positive. The right side therefore increases steadily. It starts at 0 for $a=1$ and grows without bound, since $s_1$ approaches $\pi/(2\sqrt a)$. There is one root for each positive left side. Here $a$ is 1.56, which gives $\nu_{iz}$ as 1.28 × 10⁵ s⁻¹ and $h$ as 0.462.

| $M$ | $x/L$ | $n/n_0$ | $\cos(\pi x/l)$ |
|---|---|---|---|
| 1/4 | 0.443 | 0.926 | 0.767 |
| 1/2 | 0.771 | 0.763 | 0.352 |
| 3/4 | 0.949 | 0.596 | 0.0805 |
| 1 | 1 | 0.462 | 0 |

**Student:** Could I still use diffusion with zero wall density to estimate the ionisation frequency?

**Lecturer:** That estimate is $D_a(\pi/l)^2$, or 1.96 × 10⁶ s⁻¹. It is 15.2 times the value from (7). The collisionless formula gives 1.37 × 10⁵ s⁻¹, much closer for these parameters. By (8), gas friction takes a fraction $1-2h$ of the central pressure between midplane and edge, which is 0.0757 here.

## What each route assumes

**Student:** Did the second route really free us from assumptions, or did you hide them?

**Lecturer:** Here is the account.

**Both routes** assume a steady, symmetric, planar plasma with one singly charged ion species, quasi-neutrality, uniform $T_e$, and constant $\nu_{iz}$ and $\nu_m$. The gas is at rest, new ions have no mean momentum, and ion pressure is neglected. To place the wall, both use the Bohm criterion for a collisionless sheath of neglected thickness.

**The first route** also assumes the Boltzmann relation at each point of the plasma. The electron pressure gradient must balance the electric force by itself, with no electron inertia and no friction on the electrons. In return it yields the field.

**The second route** replaces this by a statement about the sum of both species: net electric force, electron inertia and electron friction with the gas are neglected. Friction between electrons and ions need not be absent, because equal and opposite forces cancel in the sum. In return it yields the bound $h\le1/2$ before any differential equation is solved.